**Optimal step for a central-difference force constant**

For independent force noise of standard deviation $\sigma$ and fourth energy derivative $\chi$ along the displacement, the root-mean-square error is least at $h_*=(3\sigma/|\chi|)^{1/3}$, where it equals $(\sqrt3/2)\sigma/h_*$. The program computes Hartree-Fock forces on the silicon atom of silane, moved along one Si-H bond, and extracts the force constant $\Phi$, the third derivative $\Psi$ and $\chi$. It asserts that $\Phi$ and $\chi$ agree with values obtained from energies alone. It then adds sampled noise to the forces, minimizes the error numerically, and asserts the formulas for the step, the least error and their exponents. Further assertions cover hard error bounds, correlated noise, repeated calculations, forward differences, a displaced reference point and one Si-H force constant. At 1 meV/Å of noise the output shows a best step of 0.0240 Å and an error of 0.036 eV/Å$^2$. The fitted exponents are 0.3331 for the step and 0.6668 for the error. The output also gives the effects of a larger basis, of MP2 correlation and of a leftover force when silicon alone is out of place. For thermal and zero-point motion it gives only the part of the curvature shift that comes from motion along the bond, 0.134 eV/Å$^2$. For silicon in the fixed cage, the negative mixed fourth derivatives, about $-68$ eV/Å$^4$ for each transverse direction, reduce the sum to about 0.05 eV/Å$^2$.

## Numerical check

```python
"""Optimal displacement for a central-difference force constant.

Result under test: with force noise sigma and the force expansion
  F(u) = F0 - Phi u - Psi u^2/2 - chi u^3/6 - xi u^4/24 - eta u^5/120,
the estimate D(h) = -[F(h)-F(-h)]/(2h) has its least rms error at
  h_opt = (3 sigma/|chi|)^(1/3),  least error = (sqrt(3)/2) sigma/h_opt.
Phi, Psi, chi, xi, eta: 2nd to 6th energy derivatives along the displacement.
Example: Si atom of silane moved along one Si-H bond, all H atoms fixed.
Working units: angstrom (A) and eV.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar, newton
from pyscf import gto, scf, mp

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
CORNERS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)
AXIS = CORNERS[0]
last_density = {}


def solve_scf(bond, u, basis):
    """Converged RHF for silane with Si displaced by u along the first bond."""
    places = np.vstack([u * AXIS, bond * CORNERS]) / BOHR
    atoms = [(s, p.tolist()) for s, p in zip(["Si"] + ["H"] * 4, places)]
    mol = gto.M(atom=atoms, unit="Bohr", basis=basis, verbose=0)
    mf = scf.RHF(mol)
    mf.chkfile = None
    mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-11, 1e-8, 100
    mf.kernel(dm0=last_density.get(basis))
    assert mf.converged
    last_density[basis] = np.array(mf.make_rdm1())
    return mf


def axis_forces(mf):
    """Forces along the displacement axis on Si and on the H of that bond."""
    force = -mf.nuc_grad_method().kernel() * HARTREE / BOHR
    return np.array([force[0] @ AXIS, force[1] @ AXIS])


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


# ---- relaxed bond length and computed forces
SMALL, LARGE = "def2-svp", "def2-tzvp"
bond = newton(lambda r: axis_forces(solve_scf(r, 0.0, SMALL))[1],
              1.48, x1=1.49, tol=1e-5)
steps = [0.01, 0.02, 0.04, 0.06, 0.08, 0.12, 0.16]
F, E = {}, {}
for u in [0.0] + [s * h for h in steps for s in (1, -1)]:
    mf = solve_scf(bond, u, SMALL)
    E[u], F[u] = mf.e_tot * HARTREE, axis_forces(mf)
assert abs(F[0.0][0]) < 1e-4 and abs(F[0.0][1]) < 2e-3


def central(h, atom=0):
    return -(F[h][atom] - F[-h][atom]) / (2 * h)


nodes = np.array([0.04, 0.08, 0.12, 0.16])
powers = np.vander(nodes**2, 4, increasing=True)
odd = np.linalg.solve(powers, [central(h) for h in nodes])
odd_H = np.linalg.solve(powers, [central(h, 1) for h in nodes])
even = np.linalg.solve(
    powers, [-(F[h][0] + F[-h][0] - 2 * F[0.0][0]) / h**2 for h in nodes])
Phi, chi, eta = odd[0], 6 * odd[1], 120 * odd[2]
Psi, chi_H = even[0], 6 * odd_H[1]


def bias_central(h, c=odd):
    return c[1] * h**2 + c[2] * h**4 + c[3] * h**6


def bias_forward(h):
    return bias_central(h) + h / 2 * np.polyval(even[::-1], h**2)


# interpolation must reproduce forces that were not used to build it
for h in (0.02, 0.06):
    assert abs(Phi + bias_central(h) - central(h)) < 5e-4


# ---- same derivatives from energies alone
def from_energies(energy):
    hs = nodes[1:]
    rows = np.vander(hs**2, 3, increasing=True)
    rhs = [(energy[h] + energy[-h] - 2 * energy[0.0]) / h**2 for h in hs]
    c = np.linalg.solve(rows, rhs)
    return c[0], 12 * c[1]


Phi_E, chi_E = from_energies(E)
assert close(Phi_E, Phi, 1e-3) and close(chi_E, chi, 0.01)

# ---- sampled noise on the computed forces
sigma = 1e-3
rng = np.random.default_rng(7)
n_plus, n_minus = rng.standard_normal((2, 300000))
unit_noise = -(n_plus - n_minus) / 2


def rms(bias, noise, h):
    return np.sqrt(np.mean((bias + noise / h) ** 2))


def best_step(bias, noise):
    """Step and error at the numerical minimum of the sampled rms error."""
    fit = minimize_scalar(lambda t: np.log(rms(bias(np.exp(t)), noise, np.exp(t))),
                          bounds=(np.log(1e-5), np.log(0.3)), method="bounded",
                          options={"xatol": 1e-6})
    return np.exp(fit.x), np.exp(fit.fun)


table = []
for h in steps[:5]:
    sampled = rms(central(h) - Phi, sigma * unit_noise, h)
    formula = np.sqrt(sigma**2 / (2 * h**2) + (chi * h**2 / 6) ** 2)
    assert close(sampled, formula, 0.03)  # next order in h is left out
    table.append((h, sigma / (np.sqrt(2) * h), central(h) - Phi, sampled, formula))

h_opt = (3 * sigma / abs(chi)) ** (1 / 3)
err_opt = np.sqrt(3) / 2 * sigma / h_opt
h_num, err_num = best_step(bias_central, sigma * unit_noise)
assert close(h_num, h_opt, 0.01) and close(err_num, err_opt, 0.01)

# exponents over three decades of noise
levels = np.logspace(-5, -2, 4)
optima = np.array([best_step(bias_central, s * unit_noise) for s in levels])
slope_h = np.polyfit(np.log(levels), np.log(optima[:, 0]), 1)[0]
slope_err = np.polyfit(np.log(levels), np.log(optima[:, 1]), 1)[0]
assert abs(slope_h - 1 / 3) < 0.005 and abs(slope_err - 2 / 3) < 0.005

# penalty for a wrong step
penalty = {}
for x in (0.5, 2.0):
    penalty[x] = rms(bias_central(x * h_opt), sigma * unit_noise, x * h_opt) / err_num
    assert close(penalty[x], np.sqrt(2 / (3 * x**2) + x**4 / 3), 0.02)

# hard bound on the force error instead of random noise
worst = minimize_scalar(lambda h: abs(bias_central(h)) + sigma / h,
                        bounds=(1e-3, 0.2), method="bounded",
                        options={"xatol": 1e-8})
assert close(worst.x, h_opt, 0.01) and close(worst.fun, 1.5 * sigma / h_opt, 0.01)

# correlated noise
rho = 0.5
n_partner = rho * n_plus + np.sqrt(1 - rho**2) * n_minus
h_corr, err_corr = best_step(bias_central, -sigma * (n_plus - n_partner) / 2)
assert close(h_corr / h_num, (1 - rho) ** (1 / 6), 0.01)

# averaging of repeated force calculations
repeats = 8
averaged = np.zeros(300000)
for _ in range(repeats):
    a, b = rng.standard_normal((2, 300000))
    averaged += -(a - b) / 2 / repeats
h_rep, err_rep = best_step(bias_central, sigma * averaged)
assert close(err_rep / err_num, repeats ** (-1 / 3), 0.01)
assert close(h_rep / h_num, repeats ** (-1 / 6), 0.01)

# forward difference: the cubic energy term does not cancel
forward_noise = -(n_plus - n_minus)
h_fwd, err_fwd = best_step(bias_forward, sigma * forward_noise)
h_fwd_formula = 8**0.25 * np.sqrt(sigma / abs(Psi))
assert close(h_fwd, h_fwd_formula, 0.03) and close(err_fwd, 2 * sigma / h_fwd_formula, 0.03)
low = np.array([1e-6, 1e-5, 1e-4])
fwd_steps = [best_step(bias_forward, s * forward_noise)[0] for s in low]
slope_fwd = np.polyfit(np.log(low), np.log(fwd_steps), 1)[0]
assert abs(slope_fwd - 0.5) < 0.01

# reference point displaced from the minimum: direct forces at -0.02 and 0.06 A
offset, h_off = 0.02, 0.04
shift = -(F[0.06][0] - F[-0.02][0]) / (2 * h_off) - central(h_off)
shift_formula = Psi * offset + chi * offset**2 / 2
assert close(shift, shift_formula, 0.03)
assert close(-F[offset][0] / Phi, offset, 0.1)  # linear estimate of the offset
residue = 0.010
residue_shift = abs(Psi) * residue / Phi

# force constant between Si and the H atom of the bond
h_H = (3 * sigma / abs(chi_H)) ** (1 / 3)
h_H_num = best_step(lambda h: bias_central(h, odd_H), sigma * unit_noise)[0]
assert close(h_H_num, h_H, 0.02)

# ---- larger basis and electron correlation at the same geometry
E_large, E_mp2 = {}, {}
for u in [0.0] + [s * h for h in nodes[1:] for s in (1, -1)]:
    mf = solve_scf(bond, u, LARGE)
    E_large[u] = mf.e_tot * HARTREE
    E_mp2[u] = E_large[u] + mp.MP2(mf).kernel()[0] * HARTREE
Phi_L, chi_L = from_energies(E_large)
Phi_M, chi_M = from_energies(E_mp2)
h_L, h_M = [(3 * sigma / abs(c)) ** (1 / 3) for c in (chi_L, chi_M)]

# ---- curvature shift from thermal and zero-point motion along the bond only, fixed cage
T, mass_u = 300.0, 28.09
mass = mass_u * const.atomic_mass
omega = np.sqrt(Phi * const.e * 1e20 / mass)
ratio = const.hbar * omega / (const.k * T)
u2 = const.hbar / (2 * mass * omega) / np.tanh(ratio / 2) * 1e20
n = np.arange(400)
weights = np.exp(-n * ratio)
u2_sum = const.hbar / (2 * mass * omega) * np.sum(weights * (2 * n + 1)) / weights.sum() * 1e20
assert close(u2, u2_sum, 1e-8)

print(f"relaxed Si-H bond, RHF/def2-SVP: {bond:.4f} A")
print(f"leftover force on H at this bond: {abs(F[0.0][1])*1e3:.3f} meV/A")
print(f"Phi from forces: {Phi:.3f} eV/A^2; from energies: {Phi_E:.3f} eV/A^2")
print(f"Psi from forces: {Psi:.2f} eV/A^3")
print(f"chi from forces: {chi:.1f} eV/A^4; from energies: {chi_E:.1f} eV/A^4")
print(f"eta from forces: {eta:.0f} eV/A^6")
print(f"chosen force noise sigma: {sigma*1e3:.1f} meV/A")
print("step (A) | noise part | bias | sampled rms | formula rms (eV/A^2)")
for row in table:
    print("%.2f | %.5f | %.5f | %.5f | %.5f" % row)
print(f"optimal step, formula: {h_opt:.4f} A = {h_opt*100:.2f} pm")
print(f"optimal step, sampled minimum: {h_num:.4f} A")
print(f"least rms error, formula: {err_opt:.4f} eV/A^2")
print(f"least rms error, sampled minimum: {err_num:.4f} eV/A^2")
print(f"least rms error relative to Phi: {100*err_opt/Phi:.3f} %")
print("noise (meV/A) | best step (A) | least error (eV/A^2), sampled")
for s, (h, err) in zip(levels, optima):
    print(f"{s*1e3:.2f} | {h:.5f} | {err:.5f}")
print(f"fitted exponent of step: {slope_h:.4f}; of error: {slope_err:.4f}")
print(f"error ratio at half the best step: {penalty[0.5]:.3f}")
print(f"error ratio at twice the best step: {penalty[2.0]:.3f}")
print(f"hard bound of {sigma*1e3:.1f} meV/A: step {worst.x:.4f} A, error {worst.fun:.4f} eV/A^2")
print(f"noise correlation {rho}: step {h_corr:.4f} A, error {err_corr:.4f} eV/A^2")
print(f"{repeats} repeats averaged: step {h_rep:.4f} A, error {err_rep:.4f} eV/A^2")
print(f"forward difference, formula step: {h_fwd_formula:.5f} A")
print(f"forward difference, sampled: step {h_fwd:.5f} A, error {err_fwd:.4f} eV/A^2")
print(f"forward difference, fitted exponent of step: {slope_fwd:.4f}")
print(f"reference offset {offset} A: shift {shift:.3f}, formula {shift_formula:.3f} eV/A^2")
print(f"leftover force {residue*1e3:.0f} meV/A on Si, Si alone displaced: shift {residue_shift:.4f} eV/A^2")
print(f"Si-H element: Phi {odd_H[0]:.3f} eV/A^2, chi {chi_H:.1f} eV/A^4")
print(f"Si-H element: optimal step {h_H:.4f} A, sampled {h_H_num:.4f} A")
print(f"next-order part of bias at best step: {100*eta*h_opt**2/(20*chi):.3f} %")
print(f"RHF/def2-TZVP: Phi {Phi_L:.3f} eV/A^2, chi {chi_L:.1f} eV/A^4, step {h_L:.4f} A")
print(f"basis shift: chi {100*(chi_L/chi_E-1):.2f} %, step {100*(h_L/h_opt-1):.2f} %")
print(f"MP2/def2-TZVP: Phi {Phi_M:.3f} eV/A^2, chi {chi_M:.1f} eV/A^4, step {h_M:.4f} A")
print(f"MP2 against RHF, def2-TZVP: chi {100*(chi_M/chi_L-1):.2f} %, step {100*(h_M/h_L-1):.2f} %")
print(f"fixed-cage Si at {T:.0f} K, mass {mass_u} u: rms motion along the bond {np.sqrt(u2):.4f} A")
print(f"first-order curvature shift from motion along the bond only, chi<u^2>/2: {chi*u2/2:.4f} eV/A^2")
print("all good")
```

Running it gives:

```
relaxed Si-H bond, RHF/def2-SVP: 1.4813 A
leftover force on H at this bond: 0.000 meV/A
Phi from forces: 32.420 eV/A^2; from energies: 32.420 eV/A^2
Psi from forces: 105.44 eV/A^3
chi from forces: 217.7 eV/A^4; from energies: 217.4 eV/A^4
eta from forces: 4651 eV/A^6
chosen force noise sigma: 1.0 meV/A
step (A) | noise part | bias | sampled rms | formula rms (eV/A^2)
0.01 | 0.07071 | 0.00363 | 0.07070 | 0.07080
0.02 | 0.03536 | 0.01452 | 0.03819 | 0.03822
0.04 | 0.01768 | 0.05814 | 0.06079 | 0.06068
0.06 | 0.01179 | 0.13110 | 0.13165 | 0.13113
0.08 | 0.00884 | 0.23379 | 0.23397 | 0.23234
optimal step, formula: 0.0240 A = 2.40 pm
optimal step, sampled minimum: 0.0240 A
least rms error, formula: 0.0361 eV/A^2
least rms error, sampled minimum: 0.0361 eV/A^2
least rms error relative to Phi: 0.111 %
noise (meV/A) | best step (A) | least error (eV/A^2), sampled
0.01 | 0.00516 | 0.00168
0.10 | 0.01112 | 0.00778
1.00 | 0.02395 | 0.03612
10.00 | 0.05154 | 0.16776
fitted exponent of step: 0.3331; of error: 0.6668
error ratio at half the best step: 1.637
error ratio at twice the best step: 2.352
hard bound of 1.0 meV/A: step 0.0240 A, error 0.0626 eV/A^2
noise correlation 0.5: step 0.0213 A, error 0.0287 eV/A^2
8 repeats averaged: step 0.0170 A, error 0.0181 eV/A^2
forward difference, formula step: 0.00518 A
forward difference, sampled: step 0.00516 A, error 0.3868 eV/A^2
forward difference, fitted exponent of step: 0.4998
reference offset 0.02 A: shift 2.158, formula 2.152 eV/A^2
leftover force 10 meV/A on Si, Si alone displaced: shift 0.0325 eV/A^2
Si-H element: Phi -18.368 eV/A^2, chi -314.7 eV/A^4
Si-H element: optimal step 0.0212 A, sampled 0.0212 A
next-order part of bias at best step: 0.061 %
RHF/def2-TZVP: Phi 31.874 eV/A^2, chi 223.8 eV/A^4, step 0.0238 A
basis shift: chi 2.93 %, step -0.92 %
MP2/def2-TZVP: Phi 30.789 eV/A^2, chi 217.6 eV/A^4, step 0.0240 A
MP2 against RHF, def2-TZVP: chi -2.79 %, step 0.95 %
fixed-cage Si at 300 K, mass 28.09 u: rms motion along the bond 0.0350 A
first-order curvature shift from motion along the bond only, chi<u^2>/2: 0.1336 eV/A^2
all good
```
